**The grain size at which a segregating solute removes the drive for coarsening**

Dear colleague,

A polycrystal with enough strongly segregating solute has a Gibbs energy minimum at a finite grain size, provided that no precipitate forms. I derive that size from a site model of the boundary and then evaluate it for a model Ni–P contact-metal layer.

## Premises and conventions

1. The sample is closed, at fixed temperature $T$ and pressure. It holds $n_A$ moles of solvent and $n_B$ moles of solute, with $n=n_A+n_B$ and overall solute fraction $x_0=n_B/n$.
2. The grains are equal cubes of edge $d$ that fill the volume $V=nV_m$, with $V_m$ constant. A cube has surface $6d^2$ and each face is shared by two grains. Leaving the outer faces out of the count, the boundary area is
$$A=\frac{3V}{d}=\frac{3nV_m}{d}.\tag{1}$$
3. The grain interiors have solute fraction $x$ and chemical potentials $\mu_A=\mu_A^\circ+RT\ln(1-x)$ and $\mu_B=\mu_B^\circ+RT\ln x$.
4. A clean boundary costs $\gamma_0>0$ per area. It offers $\Gamma_{sat}$ moles of equivalent, independent sites per area. Each site is empty or holds one solute atom, and filling it displaces no solvent. The filled fraction is $\theta$, so the solute excess is $\Gamma=\Gamma_{sat}\theta$.
5. Moving one mole of solute from the grain reference state to boundary sites lowers the energy by $\Delta H_{seg}$. Thus $\Delta H_{seg}>0$ means attraction to the boundary. Apart from the mixing entropy of the sites there is no segregation entropy.
6. Edges and corners of the grains carry no extra energy, and no second phase forms.

## The Gibbs energy

The grains contain $n_g=n_B-A\Gamma_{sat}\theta$ moles of solute, and $x=n_g/(n_A+n_g)$. Adding grains, clean boundaries and occupied sites gives
$$G=n_A\mu_A+n_g\mu_B+A\gamma_0+A\Gamma_{sat}\big\{\theta(\mu_B^\circ-\Delta H_{seg})+RT[\theta\ln\theta+(1-\theta)\ln(1-\theta)]\big\}.\tag{2}$$

First let the solute distribute itself at fixed $A$. By the Gibbs–Duhem relation, the derivative of $n_A\mu_A+n_g\mu_B$ with respect to $n_g$ is $\mu_B$. Since $\partial n_g/\partial\theta=-A\Gamma_{sat}$,
$$\frac{\partial G}{\partial\theta}=A\Gamma_{sat}\left[RT\ln\frac{\theta}{1-\theta}-\Delta H_{seg}-RT\ln x\right].$$
The bracket rises with $\theta$, because the first term rises and $x$ falls. It runs from $-\infty$ at $\theta=0$ to $+\infty$ at the upper end, where the sites are full or the grains are empty of solute. Its single zero is therefore the minimum:
$$\frac{\theta}{1-\theta}=y,\qquad \theta=\frac{y}{1+y},\qquad y=x\,e^{\Delta H_{seg}/RT}.\tag{3}$$

## The boundary energy

Define $\gamma=dG/dA$ at fixed $T$, pressure, $n_A$ and $n_B$, with the solute equilibrated. Because $\partial G/\partial\theta=0$, the change of $\theta$ with $A$ contributes nothing, and $\gamma$ is the derivative of (2) at fixed $\theta$. With $\partial n_g/\partial A=-\Gamma_{sat}\theta$,
$$\gamma=\gamma_0+\Gamma_{sat}\big\{-\theta(\Delta H_{seg}+RT\ln x)+RT[\theta\ln\theta+(1-\theta)\ln(1-\theta)]\big\}.$$
By (3), $\Delta H_{seg}+RT\ln x=RT\ln[\theta/(1-\theta)]$. The terms in $\theta\ln\theta$ cancel, and those in $\ln(1-\theta)$ add up to a single one:
$$\gamma=\gamma_0+\Gamma_{sat}RT\ln(1-\theta)=\gamma_0-\Gamma_{sat}RT\ln(1+y).\tag{4}$$
Since $d\mu_B=RT\,dx/x=RT\,dy/y$, differentiation gives
$$\frac{d\gamma}{d\mu_B}=-\Gamma_{sat}\frac{y}{1+y}=-\Gamma,$$
which is the Gibbs adsorption equation. For $y\gg1$ the sites are nearly full, $\ln(1+y)$ tends to $\ln y$, and (4) becomes the saturated form
$$\gamma\simeq\gamma_0-\Gamma_{sat}\left(\Delta H_{seg}+RT\ln x\right).\tag{5}$$

## Why zero boundary energy is a minimum

The solute balance reads
$$n_B=n_A\frac{x}{1-x}+A\Gamma_{sat}\theta(x).\tag{6}$$
Both terms on the right rise with $x$, and the second also rises with $A$. At fixed $n_A$ and $n_B$, a larger area therefore means a smaller $x$. By (4), a smaller $x$ means a larger $\gamma$. Hence
$$\frac{d^2G}{dA^2}=\frac{d\gamma}{dA}>0,$$
and a point with $\gamma=0$ is the single minimum of $G$ over all areas.

Such a point need not exist. For $A\to0$, (6) gives $x\to x_0$. For $A\to\infty$ it forces $\theta\to0$, hence $x\to0$ and $\gamma\to\gamma_0>0$. So $\gamma$ passes through zero at a finite positive area if and only if $\gamma(x_0)<0$. With $x_g$ denoting the grain composition at which $\gamma=0$, this condition is $x_0>x_g$. If $x_0\le x_g$, $G$ rises with area from the start, and the model favours the loss of all boundaries.

## The grain size

Setting (4) to zero gives the site filling and the grain composition:
$$\theta_g=1-e^{-\gamma_0/(\Gamma_{sat}RT)},\qquad x_g=e^{-\Delta H_{seg}/RT}\left(e^{\gamma_0/(\Gamma_{sat}RT)}-1\right).\tag{7}$$
Divide (6) by $n$, and use $n_A/n=1-x_0$ and (1):
$$x_0=(1-x_0)\frac{x_g}{1-x_g}+\frac{3V_m\Gamma_{sat}\theta_g}{d}.$$
Moving the first term to the left leaves $(x_0-x_g)/(1-x_g)$ there, so
$$d=\frac{3\,\Gamma_{sat}\theta_g V_m\,(1-x_g)}{x_0-x_g}.\tag{8}$$

Three conditions simplify this result: nearly full sites, $e^{-\gamma_0/(\Gamma_{sat}RT)}\ll1$; dilute grains, $x_g\ll1$; and an $x_0-x_g$ much larger than the shift of $x_g$ caused by dropping the $-1$ in (7). Then
$$\boxed{d\simeq\frac{3\,\Gamma_{sat}V_m}{x_0-x_g},\qquad x_g\simeq\exp\left[\frac{\gamma_0/\Gamma_{sat}-\Delta H_{seg}}{RT}\right]}\tag{9}$$
More solute gives finer grains, because $x_g$ does not depend on $x_0$.

## What precipitation would change

Let a precipitate of solute fraction $c$ coexist with grains of composition $x_p<c$. The Gibbs energy released when one mole of it forms from grains of composition $x$ is $(1-c)\mu_A+c\mu_B$ minus the molar Gibbs energy of the precipitate. Its derivative with respect to $x$ is
$$RT\,\frac{c-x}{x(1-x)},$$
which is positive for $x<c$, and the release vanishes at $x=x_p$. If $x_p<x_g<c$, the state (8) can therefore lower its energy by precipitating. Once the precipitate holds the grains at $x_p$, (4) gives $\gamma(x_p)>\gamma(x_g)=0$, and the drive for coarsening returns. In that case (8) describes a metastable state that lasts while precipitation is suppressed.

## A model Ni–P layer at 570 K

Take an overall phosphorus fraction $x_0$ = 0.04 and forbid precipitation. The remaining parameters are assumed, so the results belong to the model and are not measured properties of Ni–P:

| Assumed parameter | Value |
|---|---|
| clean boundary energy $\gamma_0$ | 0.8 J/m² |
| site density $\Gamma_{sat}$ | 1.5 × 10⁻⁵ mol/m² |
| segregation energy $\Delta H_{seg}$ | 80 kJ/mol |
| molar volume $V_m$ | 7 cm³/mol |

The two exponents are $\gamma_0/(\Gamma_{sat}RT)$ = 11.3 and $\Delta H_{seg}/RT$ = 16.9. Equation (7) then gives an empty-site fraction $1-\theta_g$ = 1.3 × 10⁻⁵ and a grain composition $x_g$ = 0.00360. This lies below $x_0$, so the minimum exists.

Equation (8) gives $d$ = 8.62 nm, and the simplified form (9) gives 8.65 nm. At this grain size the boundaries hold a fraction 0.913 of all the phosphorus in the model layer.